KINEMATIC WAVES AND FRANK'S THEOREMS

CONVENTIONS AND PREMISES

A long stripe of crystal has the same cross-section everywhere along its length. In the cross-section x runs sideways, z runs upwards, and the growing surface is the graph z = h(x,t), without overhangs. Subscripts x and t on h, k and q denote partial derivatives.

The surface consists of terraces and steps of constant height a. Averaged over many steps, it is described by two quantities.

• k is the net step density: steps that descend towards +x count +1, steps that ascend towards +x count −1. Hence h_x = −a k.
• q is the number of layers added per unit time at fixed x. Hence h_t = a q.

A descending step moving to +x and an ascending step moving to −x each add one layer where they pass, so q is also the net step flux towards +x. A new island brings one step of each sign and leaves the net number of steps unchanged.

The orientation is given by the angle θ between the outward normal n and the z axis, with −π/2 < θ < π/2:

n = (sin θ, cos θ), e = dn/dθ = (cos θ, −sin θ), tan θ = a k.

The vectors n and e are perpendicular unit vectors. R is the growth rate along n. The kinetic premise is that R is positive and depends on θ alone, not on position, time or curvature. Then q is a function of k alone. R(θ) and q(k) are taken as continuously differentiable at the orientations considered, and a prime on R denotes d/dθ. The slowness vector is s(θ) = n(θ)/R(θ). Drawn from a common origin for all θ, its end points form the polar plot of 1/R.

STATEMENTS

1. Step conservation. Where h is smooth, k_t + q_x = 0.

2. Kinematic waves. A given step density, and so a given slope, travels sideways at the constant speed c(k) = dq/dk.

3. Edges. A slope discontinuity with density k1 on its left and k2 on its right travels sideways at

V = (q2 − q1)/(k2 − k1).

4. Frank's first theorem. While the surface stays smooth, a point of fixed orientation θ moves on a straight line in the cross-section. The line is parallel to the normal of the polar plot of 1/R at θ.

5. Frank's second theorem. An edge between two fixed orientations θ1 and θ2 moves on a straight line normal to the chord that joins s(θ1) and s(θ2).

6. Edge formation. Let c(k) be continuously differentiable, let k0(x0) be a smooth initial density and C(x0) = c(k0(x0)). If C decreases somewhere, the smooth solution ends at t* = 1/max(−dC/dx0), provided this maximum is attained.

PROOFS

Proof of 1. For a twice continuously differentiable h the mixed derivatives agree. Differentiating h_x = −a k with respect to t gives h_xt = −a k_t. Differentiating h_t = a q with respect to x gives h_tx = a q_x. Equating the two and dividing by −a gives k_t + q_x = 0.

Proof of 2. Since q depends on x and t through k alone, the chain rule gives q_x = c(k) k_x. The conservation law becomes

k_t + c(k) k_x = 0.

Follow a path x(t) with dx/dt = c(k(x(t),t)). Along it,

dk/dt = k_t + (dx/dt) k_x = k_t + c(k) k_x = 0.

Thus k keeps its initial value on the path. Then c(k) is constant too, and the path is a straight line in the x–t plane.

The height of the moving point changes at the rate

dh/dt = h_t + c h_x = a(q − k c).

This rate is constant because k is constant. The velocity of a point of fixed slope is therefore the constant vector

v = (c, a(q − k c)).

Proof of 3. Let the edge be at x = X(t), with V = dX/dt. The surface is continuous there, so its height can be followed from either side. From the left the height of the edge changes at the rate h_t + V h_x = a(q1 − k1 V). From the right it changes at the rate a(q2 − k2 V). Both describe the same edge, so

q1 − k1 V = q2 − k2 V.

Since k1 ≠ k2, this can be solved for V and gives statement 3.

Proof of 4. First express v in terms of R. During dt a surface element rises vertically by a q dt. The corresponding distance along the normal is smaller by the factor cos θ, so R = a q cos θ. Together with tan θ = a k,

k = tan θ / a, q = R/(a cos θ).

Differentiating with respect to θ,

dk/dθ = 1/(a cos² θ),
dq/dθ = (R′ cos θ + R sin θ)/(a cos² θ).

Their quotient is the wave speed:

c = R sin θ + R′ cos θ.

The vertical component follows by substitution:

a(q − k c) = R/cos θ − tan θ (R sin θ + R′ cos θ)
= R(1 − sin² θ)/cos θ − R′ sin θ
= R cos θ − R′ sin θ.

The two components combine into

v = R n + R′ e.

Next find the tangent of the polar plot. Differentiating s = n/R gives

ds/dθ = e/R − (R′/R²) n.

Because n and e are perpendicular unit vectors,

v · ds/dθ = R′/R − R R′/R² = 0,
v · s = 1.

The component of ds/dθ along e is 1/R, which is not zero, so the plot has a definite tangent. The first product shows that v is perpendicular to this tangent. The second shows that v is not zero and points to the side on which its projection on s is positive. By the proof of 2, v is constant in time. This proves the theorem.

The speed can be read from the same plot. Let N be the unit normal in the direction of v. Then v · s = 1 gives |v| = 1/(N · s). Here N · s is the distance from the origin to the tangent line, so the speed is the reciprocal of that distance.

Proof of 5. Let W be the velocity of the edge in the cross-section. The edge lies on both adjoining surfaces, whose normal rates at the edge are R1 and R2. Therefore

W · n1 = R1, W · n2 = R2.

Division by the rates gives W · s1 = 1 and W · s2 = 1. Subtraction gives

W · (s2 − s1) = 0.

The vectors s1 and s2 differ because their directions differ. Thus W is normal to the chord. The two linear equations for W have the unique solution

W_x = (R2 cos θ1 − R1 cos θ2)/sin(θ2 − θ1),
W_z = (R1 sin θ2 − R2 sin θ1)/sin(θ2 − θ1).

For fixed θ1 and θ2 these components are constant, so the path is straight. Inserting k = tan θ/a and q = R/(a cos θ) into statement 3 gives V = W_x. The edge law for steps and Frank's second theorem thus describe the same motion.

Proof of 6. By statement 2 the density that starts at x0 is found at time t at

x = x0 + C(x0) t.

Differentiating with respect to x0 gives ∂x/∂x0 = 1 + t dC/dx0. Since k stays equal to k0(x0),

k_x = (dk0/dx0)/(1 + t dC/dx0).

The denominator starts at 1. It first reaches zero at t* = 1/max(−dC/dx0). There dC/dx0 = (dc/dk)(dk0/dx0) is not zero, so dk0/dx0 is not zero and k_x diverges. Before t* the map from x0 to x is increasing, and no two lines of constant density meet.

WHEN AN EDGE IS ADMITTED

Statement 3 gives the speed of an edge but does not decide whether an initially sharp edge stays sharp. Suppose that c is continuously differentiable and increases strictly from k1 to k2 across an edge at x = 0. Then the equation c(k) = x/t defines a continuous transition between the two densities. Differentiating it gives

(dc/dk) k_x = 1/t, (dc/dk) k_t = −x/t² = −c/t,

and hence k_t + c k_x = 0 wherever dc/dk ≠ 0. The edge can therefore open into a rounded region.

The convention adopted here admits an edge when lines of constant density run into it from both sides:

c(k1) > V > c(k2).

If k1 < k2 and c decreases strictly with k, this condition is fulfilled. By the mean value theorem V equals c at some density between k1 and k2, and c is larger at k1 and smaller at k2.

EXTENSION TO THREE DIMENSIONS

Let T(r) be the time at which the growing surface reaches the point r, and let T be twice continuously differentiable. The surface at time t is T(r) = t. Its normal n points along ∇T, and an advance by R dt along n raises T by dt. Hence

∇T = n/R(n) = s.

Define Φ(u) = |u| R(u/|u|) for every nonzero vector u. On the polar plot of slowness |s| = 1/R, so the plot is the surface Φ = 1 and ∇T satisfies Φ(∇T) = 1. Write Φ_i for the derivative of Φ with respect to the component u_i, and T_ij for the second derivatives of T. Differentiating Φ(∇T) = 1 with respect to r_j gives

Σ_i Φ_i T_ij = 0.

Follow a point with velocity dr_i/dt = Φ_i(∇T). Along its path the component j of ∇T changes at the rate Σ_i T_ij Φ_i, which is zero. Thus s, the orientation and the velocity stay constant, and the path is straight.

Since Φ is homogeneous of degree one, Euler's theorem gives Σ_i s_i Φ_i = Φ(s) = 1. This sum is also dT/dt, so the point stays on the growing surface. Its velocity is the gradient of Φ, which is normal to the surface Φ = 1. This is Frank's first theorem in three dimensions.

NUMERICAL ILLUSTRATION: A MODEL STRIPE FOR SELECTIVE-AREA GROWTH OF GaN

The stripe grows through an opening in a flat mask at z = 0 and spreads over the mask. All rates, angles and lengths below are assumed parameters, and the results belong to this model.

Let p = a k = tan θ be the downward slope on the right half. The assumed vertical growth rate is

G(p) = a q = G0 − γ p²,

with G0 = 0.5 nm/s and γ = 0.1 nm/s. Equivalently, R(θ) = cos θ (G0 − γ tan² θ). The initial shape and the condition at the mask are taken as symmetric about x = 0. Since the rate is even in p, the left half remains the mirror image of the right half.

The assumed initial shape has three parts on the right half.

• A flat top at height Z0 = 300 nm extends from x = 0 to w = 600 nm.
• A rounded shoulder of width L = 200 nm follows, in which p rises linearly from 0 to P.
• A plane side with θ = 60° and P = tan θ = 1.73 reaches down to the mask. Its slope at the mask is held at P during growth.

Wave speeds. Since a is constant, c = dq/dk = dG/dp = −2γp. The flat top has c = 0. The side has c = −2γP, a speed of 0.346 nm/s towards the centre. Steeper parts of the shoulder thus approach the edge of the flat top.

First theorem. A point of slope p has the velocity (−2γp, G0 + γp²), because G − pc = G0 + γp². For the slope P/2 its path leans towards the centre by 16.8 degrees from the vertical. This is the direction of the normal to the polar plot of 1/R at that orientation.

Formation of the edge. In the shoulder C(x0) = −2γP(x0 − w)/L, so −dC/dx0 = 2γP/L. Statement 6, applied to the shoulder, gives

t* = L/(2γP) = 577 s.

The derivative is the same throughout the shoulder, so all its orientations meet at x = w at this time. Their heights agree as well. A point with slope p = uP starts lower than the top by LPu²/2, and up to t* it gains γP²u² t* = LPu²/2 on the top. The shoulder has become a sharp edge.

Second theorem. The edge joins p = 0 to p = P. Its sideways speed is

V = (G(P) − G0)/P = −γP,

which amounts to 0.173 nm/s towards the centre. It lies between the wave speeds 0 and −2γP, so the edge is admitted. The edge rises with the flat top at G0. Its path leans towards the centre by 19.1 degrees from the vertical, normal to the chord between the two slowness vectors.

Closure of the top. The edge travels the distance w after t*, so the flat top vanishes at

t_c = t* + w/(γP) = 4040 s.

The ridge then stands at the height Z0 + G0 t_c = 2320 nm above the mask. The side plane joins the ridge to the mask, so the half-width at the mask is (Z0 + G0 t_c)/P = 1340 nm. The initial half-width w + L + (Z0 − LP/2)/P, increased by the sideways advance G(P) t_c/P of the side, gives the same value.